# Unscreened depolarization field of a ferroelectric tunnel-junction film: test program

```python
"""
Depolarization field of a ferroelectric film with fixed polarization P.

Result under test: a wide film with no free charge on its faces has
    E = -P / (eps0 * eps_b),
about 7.5 MV/cm in magnitude for P = 20 uC/cm2 and eps_b = 30.
P       : polarization apart from the linear background response
eps_b   : background relative permittivity
Also tested: finite width, screening by real electrodes (screening length
lam, permittivity eps_m), and the response of P to its own field in the model
    E = -a*P + a*P**3/P0**2   (P0 = polarization at zero field, a > 0).
"""
import numpy as np
from scipy.constants import epsilon_0 as eps0, e as q_e
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

MV_CM = 1e8      # V/m in one MV/cm
UC_CM2 = 1e-2    # C/m2 in one uC/cm2
NM = 1e-9

# Inputs: rough values for a hafnium-zirconium oxide tunnel junction
P0 = 20 * UC_CM2
eps_b = 30.0
d = 4 * NM
radius = 50 * NM
gap_eV = 5.5
E_break = 4 * MV_CM
E_c = 2 * MV_CM
lam = 0.05 * NM
eps_m = 2.0

# Derived formulas
k = 1 / (eps0 * eps_b)
E_bare = -k * P0
N_disk = 1 - (d / 2) / np.hypot(radius, d / 2)
E_disk = -N_disk * P0 / (eps0 * (1 + N_disk * (eps_b - 1)))
b = 2 * lam * eps_b / eps_m
s = b / (d + b)
E_screened = s * E_bare
a = 3 * np.sqrt(3) * E_c / (2 * P0)
E_collapse = 1.5 * np.sqrt(3) * E_c
P_self = P0 * np.sqrt(1 - s * k / a)
E_self = -s * k * P_self
eps_soft = 1 / (2 * a * eps0)
eps_rest = eps_b - eps_soft
E_if_total = P0 / (eps0 * eps_rest)


def coulomb_factor(ratio):
    """Midpoint field of two opposite charged disks, in units sigma/eps0.

    ratio = disk radius / half separation; sum over charged rings."""
    return quad(lambda u: u / (1 + u * u)**1.5, 0, ratio)[0]


def field_from_bound_charge(factor):
    """Iterate face charge and its Coulomb field until they agree."""
    field = 0.0
    for _ in range(200):
        sigma = P0 + eps0 * (eps_b - 1) * field
        field += 0.02 * (-factor * sigma / eps0 - field)
    return field


def grid_field(P):
    """Mean film field from Poisson's equation, both electrodes grounded."""
    h = 0.002 * NM
    n_metal, n_film = 500, int(round(d / h))
    film = np.zeros(2 * n_metal + n_film)
    film[n_metal:n_metal + n_film] = 1.0
    eps = np.where(film > 0, eps_b, eps_m)
    metal_share = 1 - 0.5 * (film[1:] + film[:-1])
    c = eps0 * eps / h
    diag = c[1:] + c[:-1] + eps0 * eps_m * h * metal_share / lam**2
    bands = np.zeros((3, diag.size))
    bands[0, 1:] = -c[1:-1]
    bands[1] = diag
    bands[2, :-1] = -c[1:-1]
    phi = np.zeros(film.size + 1)
    phi[1:-1] = solve_banded((1, 1), bands, -P * np.diff(film))
    return -(phi[n_metal + n_film] - phi[n_metal]) / d


def relax(stiffness, field_per_P):
    """Let P move until the material's own field balances the actual one."""
    P = P0
    for _ in range(5000):
        needed = -stiffness * P + stiffness * P**3 / P0**2
        P += 0.1 / k * (field_per_P * P - needed)
    return P


# Bare film: Coulomb integral against the formula, and the stated value
E_coulomb = field_from_bound_charge(coulomb_factor(np.inf))
assert abs(E_coulomb / E_bare - 1) < 1e-7
assert abs(abs(E_coulomb) / MV_CM - 7.5) < 0.05

# Finite disk: ring sum against the closed form, then the full field
N_sum = coulomb_factor(radius / (d / 2))
assert abs(N_sum / N_disk - 1) < 1e-7
assert abs(field_from_bound_charge(N_sum) / E_disk - 1) < 1e-7

# Real electrodes: grid error is of order (grid step / lam)**2
E_grid = grid_field(P0)
assert abs(E_grid / E_screened - 1) < 1e-3

# Intrinsic coercive field: largest opposing field the model withstands
peak = minimize_scalar(lambda P: -a * P + a * P**3 / P0**2,
                       bounds=(0, P0), method="bounded")
assert abs(-peak.fun / E_c - 1) < 1e-6

# Small-signal permittivity of the switchable part at P0
def P_at(field):
    return brentq(lambda P: -a * P + a * P**3 / P0**2 - field,
                  0.8 * P0, 1.2 * P0, xtol=1e-15)

dE = 1e-3 * MV_CM
eps_numeric = (P_at(dE) - P_at(-dE)) / (2 * dE * eps0)
assert abs(eps_numeric / eps_soft - 1) < 1e-4

# Self-consistent polarization with electrodes, and its loss without them
P_relaxed = relax(a, E_grid / P0)
assert abs(P_relaxed / P_self - 1) < 1e-3
P_bare_relaxed = relax(a, E_coulomb / P0)
assert abs(E_bare) > E_collapse
assert abs(P_bare_relaxed) < 1e-6 * P0
# A film with twice the coercive field must keep part of its polarization
P_hard = relax(2 * a, E_coulomb / P0)
assert abs(E_bare) < 2 * E_collapse
assert abs(P_hard / (P0 * np.sqrt(1 - k / (2 * a))) - 1) < 1e-6


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS")
show("polarization P", P0 / UC_CM2, "uC/cm2", 1)
show("polarization P in SI", P0, "C/m2", 2)
show("background relative permittivity", eps_b, "", 0)
print(f"vacuum permittivity: {eps0:.5e} F/m")
show("film thickness", d / NM, "nm", 1)
show("junction radius", radius / NM, "nm", 0)
show("band gap (rough)", gap_eV, "eV", 1)
show("breakdown field (rough)", E_break / MV_CM, "MV/cm", 1)
show("intrinsic coercive field (rough)", E_c / MV_CM, "MV/cm", 1)
show("electrode screening length", lam / NM, "nm", 2)
show("electrode relative permittivity", eps_m, "", 1)
print("BARE FILM, FIXED P")
print(f"eps0*eps_b: {eps0 * eps_b:.4e} F/m")
print(f"field along P: {E_bare:.4e} V/m")
show("field magnitude", abs(E_bare) / MV_CM, "MV/cm")
show("magnitude from Coulomb integral", abs(E_coulomb) / MV_CM, "MV/cm")
show("voltage drop across film", abs(E_bare) * d, "V")
print(f"compensating charges needed: {P0 / q_e * 1e-4:.3e} per cm2")
show("field / breakdown field", abs(E_bare) / E_break, "", 2)
show("thickness where drop equals gap", gap_eV / abs(E_bare) / NM, "nm", 2)
print("FINITE WIDTH")
show("Coulomb factor N at centre", N_disk, "", 4)
show("change of field", 100 * (E_disk / E_bare - 1), "percent")
print("REAL ELECTRODES, FIXED P")
show("length b", b / NM, "nm", 2)
show("unscreened fraction s", s, "", 4)
show("field magnitude, formula", abs(E_screened) / MV_CM, "MV/cm")
show("field magnitude, grid", abs(E_grid) / MV_CM, "MV/cm")
print("RESPONSE OF P")
print(f"model coefficient a: {a:.4e} m/F")
print(f"k = 1/(eps0*eps_b): {k:.4e} m/F")
show("bare field that destroys P", E_collapse / MV_CM, "MV/cm")
show("relaxed P, bare film", abs(P_bare_relaxed) / UC_CM2, "uC/cm2")
show("relaxed P, bare, doubled coercive field", P_hard / UC_CM2, "uC/cm2", 2)
show("self-consistent P with electrodes", P_self / UC_CM2, "uC/cm2", 2)
show("self-consistent field magnitude", abs(E_self) / MV_CM, "MV/cm")
print("IF 30 WERE THE TOTAL PERMITTIVITY")
show("part due to switchable polarization", eps_soft, "", 2)
show("remaining background", eps_rest, "", 2)
show("fixed-P bare field magnitude", E_if_total / MV_CM, "MV/cm", 1)
print("all tests passed")
```

Printed output:

```
INPUTS
polarization P: 20.0 uC/cm2
polarization P in SI: 0.20 C/m2
background relative permittivity: 30
vacuum permittivity: 8.85419e-12 F/m
film thickness: 4.0 nm
junction radius: 50 nm
band gap (rough): 5.5 eV
breakdown field (rough): 4.0 MV/cm
intrinsic coercive field (rough): 2.0 MV/cm
electrode screening length: 0.05 nm
electrode relative permittivity: 2.0
BARE FILM, FIXED P
eps0*eps_b: 2.6563e-10 F/m
field along P: -7.5294e+08 V/m
field magnitude: 7.529 MV/cm
magnitude from Coulomb integral: 7.529 MV/cm
voltage drop across film: 3.012 V
compensating charges needed: 1.248e+14 per cm2
field / breakdown field: 1.88
thickness where drop equals gap: 7.30 nm
FINITE WIDTH
Coulomb factor N at centre: 0.9600
change of field: -0.139 percent
REAL ELECTRODES, FIXED P
length b: 1.50 nm
unscreened fraction s: 0.2727
field magnitude, formula: 2.053 MV/cm
field magnitude, grid: 2.053 MV/cm
RESPONSE OF P
model coefficient a: 2.5981e+09 m/F
k = 1/(eps0*eps_b): 3.7647e+09 m/F
bare field that destroys P: 5.196 MV/cm
relaxed P, bare film: 0.000 uC/cm2
relaxed P, bare, doubled coercive field: 10.50 uC/cm2
self-consistent P with electrodes: 15.55 uC/cm2
self-consistent field magnitude: 1.597 MV/cm
IF 30 WERE THE TOTAL PERMITTIVITY
part due to switchable polarization: 21.74
remaining background: 8.26
fixed-P bare field magnitude: 27.3 MV/cm
all tests passed
```
